# Minimal Field Grids for Mixed Hyperpolarizabilities: Points, Symmetry and Step Size: verification in Python

```python
"""Minimal field grids for beta_xxz and gamma_xxyy (Hartree atomic units).
E(F) = -sum P_abc Fx^a Fy^b Fz^c/(a! b! c!); beta_xxz=P_201, gamma_xxyy=P_220.
For E even in Fx and Fy, claims under test:
  four energies, or two dipole vectors, isolate each component;
  the errors are bounded by terms in h^2 and k^2 times fifth (beta) or sixth
  (gamma) derivatives.
B4, G4 are energy stencils, B2, G2 dipole stencils; h, k are field strengths.
Molecular references come from coupled-perturbed Hartree-Fock (CPHF).
"""
from functools import lru_cache
from itertools import combinations, permutations, product
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from pyscf import gto, scf


# ---------- stencils ----------
def beta_energy(E, h, k):
    return -(E(h, 0, k) - E(h, 0, -k) - E(0, 0, k) + E(0, 0, -k)) / (h*h*k)


def beta_energy_general(E, h, k):
    """Six energies; no mirror symmetry assumed."""
    upper = E(h, 0, k) + E(-h, 0, k) - 2*E(0, 0, k)
    lower = E(h, 0, -k) + E(-h, 0, -k) - 2*E(0, 0, -k)
    return -(upper - lower) / (2*h*h*k)


def gamma_energy(E, h, k):
    return -4*(E(h, k, 0) - E(h, 0, 0) - E(0, k, 0) + E(0, 0, 0)) / (h*k)**2


def beta_dipole(mu, h):
    return 2*(mu(h, 0, 0)[2] - mu(0, 0, 0)[2]) / h**2


def gamma_dipole(mu, h, k):
    return 2*(mu(h, k, 0)[0] - mu(h, 0, 0)[0]) / (h*k*k)


# ---------- exhaustive lattice search for isolating point sets ----------
def isolating_sets(points, exponents, target, size):
    """Count subsets whose weights can remove all monomials but the target."""
    rows = np.array([[p**a * q**b for p, q in points]
                     for a, b in exponents], float)
    subsets = np.array(list(combinations(range(len(points)), size)))
    mats = rows[:, subsets].transpose(1, 0, 2)
    others = [i for i, e in enumerate(exponents) if e != target]
    full = np.linalg.matrix_rank(mats, tol=1e-8)
    rest = np.linalg.matrix_rank(mats[:, others], tol=1e-8)
    return int((full > rest).sum())


deg3 = [(a, b) for a in range(4) for b in range(4) if a + b <= 3]
deg4 = [(a, b) for a in range(5) for b in range(5) if a + b <= 4]
mirror3 = [e for e in deg3 if e[0] % 2 == 0]
mirror4 = [e for e in deg4 if e[0] % 2 == 0 and e[1] % 2 == 0]
searches = [
    ("beta_xxz, mirror symmetry", list(product(range(3), range(-2, 3))),
     mirror3, (2, 1), 4),
    ("gamma_xxyy, two mirrors", list(product(range(4), range(4))),
     mirror4, (2, 2), 4),
    ("beta_xxz, no symmetry", list(product(range(-1, 2), range(-2, 3))),
     deg3, (2, 1), 6)]
print("Lattice search: isolating sets of energies (count)")
for name, points, exponents, target, size in searches:
    fewer = isolating_sets(points, exponents, target, size - 1)
    enough = isolating_sets(points, exponents, target, size)
    assert fewer == 0 and enough > 0
    print(f"  {name}: {size-1} points: {fewer}; {size} points: {enough}")

second_difference = {-1: 1, 0: -2, 1: 1}
for a, b in deg4:
    moment = sum(second_difference[p]*second_difference[q]*p**a*q**b
                 for p, q in product((-1, 0, 1), repeat=2))
    assert moment == (4 if (a, b) == (2, 2) else 0)

# ---------- rigorous bounds on a solvable three-state model ----------
x, y, z = sp.symbols("x y z", real=True)
gap = sp.Rational(1, 2) + z
ty = sp.Rational(7, 10)
model = (gap - sp.sqrt(gap**2 + 4*(x**2 + ty**2*y**2))) / 2
model_E = sp.lambdify((x, y, z), model, "numpy")
model_mu = sp.lambdify((x, y, z), [-sp.diff(model, v) for v in (x, y, z)],
                       "numpy")
matrix = np.array([[0, -0.03, -0.7*0.02], [-0.03, 0.54, 0],
                   [-0.7*0.02, 0, 0.54]])
assert abs(np.linalg.eigvalsh(matrix)[0] - model_E(0.03, 0.02, 0.04)) < 1e-13


def model_derivative(a, b, c):
    expr = -model
    for variable, order in ((x, a), (y, b), (z, c)):
        if order:
            expr = sp.diff(expr, variable, order)
    return sp.lambdify((x, y, z), expr, "numpy")


hm, km = 0.05, 0.04
gx, gk = np.meshgrid(np.linspace(-hm, hm, 61), np.linspace(-km, km, 61))
zero = np.zeros_like(gx)
M401 = np.abs(model_derivative(4, 0, 1)(gx, zero, gk)).max()
M401_line = np.abs(model_derivative(4, 0, 1)(gx, zero, zero)).max()
M203 = np.abs(model_derivative(2, 0, 3)(gx, zero, gk)).max()
M420 = np.abs(model_derivative(4, 2, 0)(gx, gk, zero)).max()
M240 = np.abs(model_derivative(2, 4, 0)(gx, gk, zero)).max()
model_beta = float(model_derivative(2, 0, 1)(0.0, 0.0, 0.0))
model_gamma = float(model_derivative(2, 2, 0)(0.0, 0.0, 0.0))
model_cases = {
    "B4": (beta_energy(model_E, hm, km) - model_beta,
           hm**2*M401/12 + km**2*M203/6),
    "B2": (beta_dipole(model_mu, hm) - model_beta, hm**2*M401_line/12),
    "G4": (gamma_energy(model_E, hm, km) - model_gamma,
           hm**2*M420/12 + km**2*M240/12),
    "G2": (gamma_dipole(model_mu, hm, km) - model_gamma,
           hm**2*M420/6 + km**2*M240/12)}
print(f"Model: gap 0.5 hartree, h={hm}, k={km} a.u.; "
      f"beta={model_beta:.4f}, gamma={model_gamma:.3f} a.u.")
for name, (error, bound) in model_cases.items():
    assert abs(error) <= bound
    print(f"  {name}: error {error:.4f}, rigorous bound {bound:.4f} a.u.")
assert abs(model_cases["B2"][0]) > 0.5*model_cases["B2"][1]

# ---------- water: RHF in an orthonormal basis ----------
bond, angle = 1.81, 104.5
half = np.radians(angle/2)
hy, hz = bond*np.sin(half), bond*np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, hy, hz)], ["H", (0, -hy, hz)]],
            unit="Bohr", basis="aug-cc-pvdz", verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
S_half = (s_vec*np.sqrt(s_val)) @ s_vec.T
X = (s_vec/np.sqrt(s_val)) @ s_vec.T
n, nocc = mol.nao, mol.nelectron//2
core = X @ mf.get_hcore() @ X
position = np.array([X @ r @ X for r in mol.intor("int1e_r")])
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), X, X, X, X,
                optimize=True)
W = (eri - 0.5*eri.transpose(0, 2, 1, 3)).reshape(n*n, n*n)
del eri
start_density = S_half @ mf.make_rdm1() @ S_half
nuclear_dipole = mol.atom_charges() @ mol.atom_coords()


@lru_cache(maxsize=None)
def solve(fx, fy, fz):
    """Self-consistent energy, dipole, orbitals and orbital energies."""
    field = np.array([fx, fy, fz], float)
    one = core + np.tensordot(field, position, 1)
    D = start_density
    focks, errors = [], []
    for _ in range(100):
        raw = one + (W @ D.ravel()).reshape(n, n)
        err = raw @ D - D @ raw
        if np.abs(err).max() < 1e-10:
            break
        focks, errors = (focks + [raw])[-8:], (errors + [err.ravel()])[-8:]
        fock = raw
        if len(focks) > 1:
            delta = np.array([e - errors[-1] for e in errors[:-1]]).T
            mix = np.linalg.lstsq(delta, -errors[-1], rcond=None)[0]
            fock = raw + sum(t*(f - raw) for t, f in zip(mix, focks[:-1]))
        C = np.linalg.eigh(fock)[1]
        D = 2*C[:, :nocc] @ C[:, :nocc].T
    else:
        raise RuntimeError("SCF did not converge")
    energy = (0.5*np.sum(D*(one + raw)) + mol.energy_nuc()
              - nuclear_dipole @ field)
    eps, C = np.linalg.eigh(raw)
    D = 2*C[:, :nocc] @ C[:, :nocc].T
    dipole = nuclear_dipole - np.einsum("apq,pq->a", position, D)
    return energy, dipole, C, eps


def energy(fx, fy, fz):
    return solve(float(fx), float(fy), float(fz))[0]


def dipole(fx, fy, fz):
    return solve(float(fx), float(fy), float(fz))[1]


def response(fx, fy, fz):
    """Analytic alpha and beta tensors from first-order orbitals (CPHF)."""
    _, _, C, eps = solve(float(fx), float(fy), float(fz))
    Co, Cv = C[:, :nocc], C[:, nocc:]
    nv = n - nocc
    trial = np.einsum("pa,qi->pqai", Cv, Co)
    trial = 2*(trial + trial.transpose(1, 0, 2, 3)).reshape(n*n, nv*nocc)
    induced = (W @ trial).reshape(n, n, nv*nocc)
    hessian = np.einsum("pa,pqt,qi->ait", Cv, induced, Co, optimize=True)
    hessian = hessian.reshape(nv*nocc, nv*nocc)
    hessian += np.diag((eps[nocc:, None] - eps[None, :nocc]).ravel())
    rhs = np.array([(Cv.T @ r @ Co).ravel() for r in position])
    U = np.linalg.solve(hessian, -rhs.T).T
    D1 = (trial @ U.T).T.reshape(3, n, n)
    alpha = -np.einsum("apq,bpq->ab", position, D1)
    F1 = [C.T @ (position[a] + (W @ D1[a].ravel()).reshape(n, n)) @ C
          for a in range(3)]
    U = U.reshape(3, nv, nocc)
    beta = np.zeros((3, 3, 3))
    for abc in product(range(3), repeat=3):
        for a, b, c in permutations(abc):
            beta[abc] -= 2*(np.sum(U[a]*(F1[b][nocc:, nocc:] @ U[c]))
                            - np.sum(U[a]*(U[c] @ F1[b][:nocc, :nocc])))
    return alpha, beta


assert abs(energy(0, 0, 0) - mf.e_tot) < 1e-8
mu0 = dipole(0, 0, 0)
slope = -(energy(0, 0, 0.001) - energy(0, 0, -0.001)) / 0.002
assert abs(slope - mu0[2]) < 2e-5


def even_fit(f0, f1, f2, s):
    """Coefficients of s^2 and s^4 from values at 0, s and 2s."""
    d1, d2 = f1 - f0, f2 - f0
    return (16*d1 - d2)/(12*s**2), (d2 - 4*d1)/(12*s**4)


s = 0.003
alpha0, beta0 = response(0, 0, 0)
along_x = [response(s, 0, 0), response(2*s, 0, 0)]
along_y = [response(0, s, 0), response(0, 2*s, 0)]
along_z = [0.5*(response(0, 0, t)[1] + response(0, 0, -t)[1])
           for t in (s, 2*s)]
beta_ref = beta0[0, 0, 2]
a2, a4 = even_fit(alpha0[1, 1], *[r[0][1, 1] for r in along_x], s)
b2, b4 = even_fit(alpha0[0, 0], *[r[0][0, 0] for r in along_y], s)
gamma_ref, P420, P240 = 2*a2, 24*a4, 24*b4
assert abs(gamma_ref - 2*b2) < 1e-3*abs(gamma_ref)
P401 = 2*even_fit(beta_ref, *[r[1][0, 0, 2] for r in along_x], s)[0]
P203 = 2*even_fit(beta_ref, *[b[0, 0, 2] for b in along_z], s)[0]

print(f"Water RHF/aug-cc-pVDZ: OH {bond} bohr, angle {angle} degrees, "
      f"{n} basis functions")
print(f"  energy {energy(0, 0, 0):.6f} hartree, mu_z {mu0[2]:.5f} a.u.")
print(f"  alpha_xx, yy, zz = {alpha0[0, 0]:.4f}, {alpha0[1, 1]:.4f}, "
      f"{alpha0[2, 2]:.4f} a.u.")
print(f"  CPHF references: beta_xxz {beta_ref:.5f}, "
      f"gamma_xxyy {gamma_ref:.3f} a.u.")
print(f"  contaminants: P401 {P401:.4g}, P203 {P203:.4g} a.u.")
print(f"  contaminants: P420 {P420:.4g}, P240 {P240:.4g} a.u.")

# name: stencil(h), reference, h^2 terms, noise factor N, power p,
#       assumed data error, numerical noise allowance of this program
stencils = {
    "B4": (lambda h: beta_energy(energy, h, h), beta_ref,
           (P401/12, P203/6), 4, 3, 1e-9, 1e-12),
    "B2": (lambda h: beta_dipole(dipole, h), beta_ref,
           (P401/12,), 4, 2, 1e-7, 1e-9),
    "G4": (lambda h: gamma_energy(energy, h, h), gamma_ref,
           (P420/12, P240/12), 16, 4, 1e-9, 1e-12),
    "G2": (lambda h: gamma_dipole(dipole, h, h), gamma_ref,
           (P420/6, P240/12), 4, 3, 1e-7, 1e-9)}
print("Estimates with k=h (a.u.)")
for h in (0.005, 0.01, 0.02):
    print(f"  h={h}: " + ", ".join(f"{name} {entry[0](h):.4f}"
                                   for name, entry in stencils.items()))

h = 0.005
extrapolated = {}
print(f"Error at h={h}, its h^2 prediction, and extrapolated value (a.u.)")
for name, (f, ref, terms, N, p, data_error, floor) in stencils.items():
    error, predicted = f(h) - ref, sum(terms)*h*h
    # next-order terms are h^2 smaller; the floor covers SCF and rounding
    tolerance = 0.1*sum(map(abs, terms))*h*h + N*floor/h**p
    assert abs(error - predicted) < tolerance
    extrapolated[name] = (4*f(h) - f(2*h))/3
    assert abs(extrapolated[name] - ref) < tolerance
    print(f"  {name}: {error:.5f}, {predicted:.5f}, {extrapolated[name]:.4f}")

print("Best field without extrapolation for data errors 1e-9 hartree (energy), 1e-7 a.u. (dipole)")
for name, (f, ref, terms, N, p, data_error, floor) in stencils.items():
    curvature = sum(map(abs, terms))
    best = (p*N*data_error/(2*curvature))**(1/(p + 2))
    scan = np.geomspace(best/5, best*5, 4001)
    total = curvature*scan**2 + N*data_error/scan**p
    assert abs(scan[total.argmin()]/best - 1) < 2e-3
    actual = abs(f(best) - ref) + N*data_error/best**p
    # the estimate keeps only the leading truncation terms
    assert actual < 1.3*total.min()
    print(f"  {name}: h_opt {best:.5f}, estimated limit {total.min():.4f}, "
          f"actual worst case {actual:.4f} a.u.")

# ---------- a tilted molecule breaks the mirror symmetry ----------
tilt_degrees = 1.0
ct, st = np.cos(np.radians(tilt_degrees)), np.sin(np.radians(tilt_degrees))


def tilted_energy(fx, fy, fz):
    return energy(ct*fx + st*fz, fy, -st*fx + ct*fz)


ex, ez = np.array([ct, 0, -st]), np.array([st, 0, ct])
alpha_xz = ex @ alpha0 @ ez
beta_tilted = np.einsum("abc,a,b,c->", beta0, ex, ex, ez)
four = beta_energy(tilted_energy, h, h)
six = beta_energy_general(tilted_energy, h, h)
assert abs((four - six)/(2*alpha_xz/h) - 1) < 0.05
assert abs(six - beta_tilted) < 2*(abs(P401)/12 + abs(P203)/6)*h*h + 1e-4
print(f"Tilt {tilt_degrees} degree, h={h}: alpha_xz {alpha_xz:.6f}, "
      f"2 alpha_xz/h {2*alpha_xz/h:.4f} a.u.")
print(f"  four-point {four:.4f}, six-point {six:.4f}, "
      f"CPHF tilted {beta_tilted:.4f} a.u.")

beta_SI = physical_constants["atomic unit of 1st hyperpolarizability"][0]
gamma_SI = physical_constants["atomic unit of 2nd hyperpolarizability"][0]
print(f"beta_xxz (B4 extrapolated) = {extrapolated['B4']*beta_SI:.4e} "
      "C^3 m^3 J^-2")
print(f"gamma_xxyy (G4 extrapolated) = {extrapolated['G4']*gamma_SI:.4e} "
      "C^4 m^4 J^-3")
print("checks complete")
```

Output:

```
Lattice search: isolating sets of energies (count)
  beta_xxz, mirror symmetry: 3 points: 0; 4 points: 90
  gamma_xxyy, two mirrors: 3 points: 0; 4 points: 36
  beta_xxz, no symmetry: 5 points: 0; 6 points: 10
Model: gap 0.5 hartree, h=0.05, k=0.04 a.u.; beta=-8.0000, gamma=-31.360 a.u.
  B4: error 0.1856, rigorous bound 0.4065 a.u.
  B2: error 0.2323, rigorous bound 0.2400 a.u.
  G4: error 1.1886, rigorous bound 1.2358 a.u.
  G2: error 2.0565, rigorous bound 2.1766 a.u.
Water RHF/aug-cc-pVDZ: OH 1.81 bohr, angle 104.5 degrees, 41 basis functions
  energy -76.041393 hartree, mu_z 0.78659 a.u.
  alpha_xx, yy, zz = 7.3253, 9.0442, 8.0560 a.u.
  CPHF references: beta_xxz -0.06380, gamma_xxyy 203.482 a.u.
  contaminants: P401 451.8, P203 42.88 a.u.
  contaminants: P420 1.221e+05, P240 1.067e+05 a.u.
Estimates with k=h (a.u.)
  h=0.005: B4 -0.0627, B2 -0.0629, G4 203.9586, G2 204.2135
  h=0.01: B4 -0.0593, B2 -0.0600, G4 205.4037, G2 206.4358
  h=0.02: B4 -0.0452, B2 -0.0485, G4 211.4195, G2 215.7543
Error at h=0.005, its h^2 prediction, and extrapolated value (a.u.)
  B4: 0.00112, 0.00112, -0.0638
  B2: 0.00094, 0.00094, -0.0638
  G4: 0.47696, 0.47674, 203.4769
  G2: 0.73192, 0.73116, 203.4728
Best field without extrapolation for data errors 1e-9 hartree (energy), 1e-7 a.u. (dipole)
  B4: h_opt 0.01060, estimated limit 0.0084, actual worst case 0.0084 a.u.
  B2: h_opt 0.01015, estimated limit 0.0078, actual worst case 0.0078 a.u.
  G4: h_opt 0.01090, estimated limit 3.3991, actual worst case 3.4216 a.u.
  G2: h_opt 0.00728, estimated limit 2.5867, actual worst case 2.5934 a.u.
Tilt 1.0 degree, h=0.005: alpha_xz -0.012751, 2 alpha_xz/h -5.1006 a.u.
  four-point -5.1594, six-point -0.0641, CPHF tilted -0.0653 a.u.
beta_xxz (B4 extrapolated) = -2.0461e-54 C^3 m^3 J^-2
gamma_xxyy (G4 extrapolated) = 1.2688e-62 C^4 m^4 J^-3
checks complete
```
